# Powder X-ray intensities of NaCl and KCl: a program that tests the result

```python
"""X-ray powder intensities of rock-salt crystals, and why KCl looks simple cubic.

Result under test: the integrated intensity of a powder line is proportional to
    m |F|^2 P / (v^2 sin^2(theta) cos(theta)),   P = (1 + cos^2(2 theta)) / 2,
with F = 4(f_cation + f_anion) for all-even hkl, 4(f_cation - f_anion) for
all-odd hkl, and 0 for mixed hkl.  For KCl the odd lines nearly vanish and the
even lines are those of a simple cubic crystal with half the lattice constant.

Symbols: a lattice constant, v = a^3, m multiplicity, n = h^2 + k^2 + l^2,
theta Bragg angle, q = 4 pi sin(theta) / wavelength, f ionic form factor.
Lengths are in angstrom, except inside the ion calculation (bohr).
Ions: free, restricted Hartree-Fock.  No thermal motion or absorption.
"""
from itertools import product
from math import factorial
import numpy as np
from scipy import constants
from scipy.integrate import trapezoid
from pyscf import gto, scf

BOHR = constants.physical_constants["Bohr radius"][0] * 1e10  # angstrom
WAVELENGTH = 1.5
A_NACL, A_KCL = 5.6, 6.3
N_MAX = 32
VISIBLE = 2.0  # percent of the strongest line


class Ion:
    """Free closed-shell ion with its spherical density on a log grid."""

    def __init__(self, symbol, charge, basis):
        mol = gto.M(atom=[[symbol, (0, 0, 0)]], charge=charge, spin=0,
                    basis=basis, unit="Bohr", verbose=0)
        mf = scf.RHF(mol)
        mf.chkfile = None
        mf.conv_tol = 1e-11
        mf.kernel()
        assert mf.converged
        dm = mf.make_rdm1()
        x = np.linspace(np.log(1e-6), np.log(40.0), 3000)
        self.r = np.exp(x)

        def density(direction):
            ao = mol.eval_gto("GTOval_sph", np.outer(self.r, direction))
            return np.sum((ao @ dm) * ao, axis=1)

        rho = density(np.array([0.0, 0.0, 1.0]))
        rho_diagonal = density(np.ones(3) / np.sqrt(3))
        self.weight = 4 * np.pi * self.r**3 * rho * (x[1] - x[0])
        other = 4 * np.pi * self.r**3 * rho_diagonal * (x[1] - x[0])
        assert np.sum(np.abs(self.weight - other)) < 1e-3  # isotropy
        self.electrons = mol.nelectron
        self.r2 = np.einsum("ij,ji->", mol.intor("int1e_r2"), dm)

    def f(self, q):
        """Form factor in electrons; q in 1/angstrom."""
        return np.sum(self.weight * np.sinc(q * BOHR * self.r / np.pi))


def polarization(theta):
    return (1 + np.cos(2 * theta)**2) / 2


def lorentz_polarization(theta):
    return polarization(theta) / (np.sin(theta)**2 * np.cos(theta))


def powder_lines(a, positions, form_factors, n_max):
    """All lines from explicit sums over atoms and over all integer hkl."""
    families = {}
    for hkl in product(range(-5, 6), repeat=3):
        n = sum(i * i for i in hkl)
        if 0 < n <= n_max:
            families.setdefault(n, []).append(hkl)
    lines = {}
    for n in sorted(families):
        theta = np.arcsin(WAVELENGTH * np.sqrt(n) / (2 * a))
        q = 4 * np.pi * np.sin(theta) / WAVELENGTH
        f = np.array([form(q) for form in form_factors])
        hkl = np.array(families[n])
        amplitude = np.exp(2j * np.pi * hkl @ np.array(positions).T) @ f
        present = np.abs(amplitude) > 1e-6
        if present.any():
            total = np.sum(np.abs(amplitude[present])**2)
            kinds = {tuple(sorted(np.abs(v).tolist(), reverse=True))
                     for v in hkl[present]}
            lines[n] = dict(m=int(present.sum()), theta=theta, q=q,
                            kinds=sorted(kinds, reverse=True),
                            F=np.sqrt(total / present.sum()),
                            I=total * lorentz_polarization(theta) / a**6)
    strongest = max(line["I"] for line in lines.values())
    for line in lines.values():
        line["rel"] = 100 * line["I"] / strongest
    return lines


FCC = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
ROCK_SALT = np.vstack([FCC, FCC + 0.5])


def rock_salt(a, cation, anion):
    return powder_lines(a, ROCK_SALT, [cation.f] * 4 + [anion.f] * 4, N_MAX)


# ---- free ions in the main basis and in a smaller one for comparison
na, k, cl = (Ion("Na", 1, "def2-qzvpp"), Ion("K", 1, "def2-qzvpp"),
             Ion("Cl", -1, "aug-cc-pvqz"))
na_s, k_s, cl_s = (Ion("Na", 1, "def2-tzvpp"), Ion("K", 1, "def2-tzvpp"),
                   Ion("Cl", -1, "aug-cc-pvtz"))
for ion in (na, k, cl):
    assert abs(ion.f(0.0) - ion.electrons) < 1e-5
    q_small = 0.02 / BOHR
    r2_from_f = 6 * (ion.f(0.0) - ion.f(q_small)) / 0.02**2
    assert abs(r2_from_f / ion.r2 - 1) < 5e-3  # next term is of order q^2
assert k.electrons == cl.electrons and k.r2 < cl.r2

nacl = rock_salt(A_NACL, na, cl)
kcl = rock_salt(A_KCL, k, cl)
kcl_small_basis = rock_salt(A_KCL, k_s, cl_s)
swapped = rock_salt(A_KCL, na, cl)  # Na+ placed in the KCl-sized cell

q_all = [line["q"] for line in list(nacl.values()) + list(kcl.values())]
basis_change = max(abs(big.f(q) - small.f(q)) for q in q_all
                   for big, small in ((na, na_s), (k, k_s), (cl, cl_s)))
assert basis_change < 0.05


# ---- structure-factor rules and multiplicity rule against explicit sums
def multiplicity_rule(hkl):
    repeats = np.prod([factorial(hkl.count(i)) for i in set(hkl)])
    return int(6 // repeats * 2**sum(i != 0 for i in hkl))


for lines, cation in ((nacl, na), (kcl, k)):
    for line in lines.values():
        parities = {i % 2 for kind in line["kinds"] for i in kind}
        assert len(parities) == 1  # no mixed reflection survives
        sign = -1 if parities == {1} else 1
        rule = 4 * abs(cation.f(line["q"]) + sign * cl.f(line["q"]))
        assert abs(line["F"] - rule) < 1e-8
        assert line["m"] == sum(multiplicity_rule(h) for h in line["kinds"])

# ---- polarization factor from the transverse part of the dipole field
for two_theta in (0.3, 1.1, 2.0):
    psi = 2 * np.pi * np.arange(12) / 12
    along_ray = np.sin(two_theta) * np.cos(psi)
    assert abs(np.mean(1 - along_ray**2) - polarization(two_theta / 2)) < 1e-12

# ---- Debye pair sum: orientation average in real space, no reciprocal lattice
size = 6 * A_NACL  # Gaussian grain size
reach = 108        # largest pair distance in units of a/2
length = reach**2 + 1
squares = np.zeros(length)
squares[np.arange(reach + 1)**2] = 2
squares[0] = 1
pair_count = np.convolve(np.convolve(squares, squares)[:length], squares)[:length]
shell = np.nonzero(pair_count)[0]
distance = A_NACL / 2 * np.sqrt(shell)
damped_count = pair_count[shell] * np.exp(-distance**2 / (4 * size**2))


def debye_peak(n, f1, f2):
    """Peak area over 2 theta per formula unit, for point scatterers f1, f2."""
    q0 = 2 * np.pi * np.sqrt(n) / A_NACL
    q = q0 + np.linspace(-0.46, 0.46, 121) / A_NACL
    theta = np.arcsin(q * WAVELENGTH / (4 * np.pi))
    pair_weight = np.where(shell % 2 == 0, f1**2 + f2**2, 2 * f1 * f2)
    wave = np.sinc(np.outer(q, distance) / np.pi)
    scattering = wave @ (damped_count * pair_weight)
    return trapezoid(scattering * polarization(theta), 2 * theta)


point_lines = powder_lines(A_NACL, ROCK_SALT,
                           [lambda q: 10.0] * 4 + [lambda q: 18.0] * 4, 16)
debye_error = 0.0
for n, line in point_lines.items():
    formula = (WAVELENGTH**3 / (16 * np.pi * A_NACL**3) / 4 * line["m"]
               * line["F"]**2 * lorentz_polarization(line["theta"]))
    debye_error = max(debye_error, abs(debye_peak(n, 10., 18.) / formula - 1))
assert len(point_lines) == 6 and debye_error < 3e-3  # finite grain size
equal_ratio = abs(debye_peak(3, 18., 18.) / debye_peak(4, 18., 18.))
assert equal_ratio < 1e-4

# ---- KCl even lines against a one-atom simple cubic crystal of constant a/2
simple = powder_lines(A_KCL / 2, [[0, 0, 0]],
                      [lambda q: (k.f(q) + cl.f(q)) / 2], N_MAX // 4)
even = [n for n in kcl if n % 4 == 0]
odd = [n for n in kcl if n % 4 != 0]
assert [n // 4 for n in even] == list(simple)
for n in even:
    assert kcl[n]["m"] == simple[n // 4]["m"]
    assert abs(kcl[n]["theta"] - simple[n // 4]["theta"]) < 1e-12
    assert abs(kcl[n]["I"] / simple[n // 4]["I"] - 1) < 1e-9

# ---- what an observer with a finite visibility threshold would conclude
weakest_even = min(kcl[n]["rel"] for n in even)
strongest_odd = max(kcl[n]["rel"] for n in odd)
assert strongest_odd < VISIBLE < weakest_even
seen = [line for line in kcl.values() if line["rel"] > VISIBLE]
ratios = [np.sin(s["theta"])**2 / np.sin(seen[0]["theta"])**2 for s in seen]
assert np.allclose(ratios, [1, 2, 3, 4, 5, 6, 8])
apparent_a = WAVELENGTH / (2 * np.sin(seen[0]["theta"]))
bcc = powder_lines(A_KCL, [[0, 0, 0], [.5, .5, .5]], [k.f, k.f], 16)
bcc_ratios = [n // min(bcc) for n in bcc]
assert 7 in bcc_ratios


def odd_even_percent(lines):
    return 100 * lines[3]["I"] / lines[4]["I"]


assert odd_even_percent(nacl) > 4 * odd_even_percent(kcl)
assert odd_even_percent(swapped) > 4 * odd_even_percent(kcl)
assert abs(odd_even_percent(kcl_small_basis) / odd_even_percent(kcl) - 1) < 0.1

# ---- output
print(f"wavelength {WAVELENGTH} A; a(NaCl) {A_NACL} A; a(KCl) {A_KCL} A")
for name, ion in (("Na+", na), ("K+", k), ("Cl-", cl)):
    print(f"{name}: {ion.electrons} electrons, summed <r^2> = {ion.r2:.2f} bohr^2")
print(f"largest change of f between bases: {basis_change:.4f} electrons")
for name, lines, cation in (("NaCl", nacl, na), ("KCl", kcl, k)):
    print(f"{name}: hkl, n, m, 2theta/deg, f(cation), f(Cl-), |F| (electrons),"
          " LP, m|F|^2 LP, I/percent")
    for n, s in lines.items():
        label = "+".join("".join(map(str, h)) for h in s["kinds"])
        lp = lorentz_polarization(s["theta"])
        print(f"{label:8s}{n:3d}{s['m']:4d}{np.degrees(2 * s['theta']):8.2f}"
              f"{cation.f(s['q']):8.3f}{cl.f(s['q']):8.3f}{s['F']:8.3f}"
              f"{lp:8.3f}{s['m'] * s['F']**2 * lp:11.1f}{s['rel']:8.2f}")
print(f"I(111)/I(200) NaCl: {odd_even_percent(nacl):.2f} percent")
print(f"I(111)/I(200) KCl: {odd_even_percent(kcl):.3f} percent")
print(f"same, KCl, smaller basis: {odd_even_percent(kcl_small_basis):.3f} percent")
print(f"same, Na+ in KCl-sized cell: {odd_even_percent(swapped):.2f} percent")
print(f"visibility threshold: {VISIBLE} percent of strongest line")
print(f"KCl strongest odd line: {strongest_odd:.3f} percent")
print(f"KCl weakest even line: {weakest_even:.2f} percent")
print("KCl visible sin^2(theta) ratios:", " ".join(f"{x:.3f}" for x in ratios))
print("bcc sin^2(theta) ratios:", *bcc_ratios)
print(f"apparent simple cubic constant of KCl: {apparent_a:.3f} A"
      f" = {apparent_a / BOHR:.3f} bohr")
print(f"Debye sum against intensity formula, largest error: {debye_error:.1e}")
print(f"Debye sum, equal scatterers, I(111)/I(200): {equal_ratio:.1e}")
print("ALL CHECKS PASSED")
```

Printed output:

```
wavelength 1.5 A; a(NaCl) 5.6 A; a(KCl) 6.3 A
Na+: 10 electrons, summed <r^2> = 6.41 bohr^2
K+: 18 electrons, summed <r^2> = 19.54 bohr^2
Cl-: 18 electrons, summed <r^2> = 38.42 bohr^2
largest change of f between bases: 0.0029 electrons
NaCl: hkl, n, m, 2theta/deg, f(cation), f(Cl-), |F| (electrons), LP, m|F|^2 LP, I/percent
111       3   8   26.83   8.968  13.564  18.382  17.159    46385.2    8.45
200       4   6   31.07   8.664  12.694  85.431  12.539   549117.3  100.00
220       8  12   44.52   7.605  10.507  72.450   5.679   357718.2   65.14
311      11  24   52.74   6.949   9.583  10.535   3.865    10294.6    1.87
222      12   8   55.28   6.752   9.349  64.405   3.473   115239.4   20.99
400      16   6   64.78   6.054   8.641  58.781   2.438    50537.4    9.20
331      19  24   71.43   5.610   8.265  10.618   1.990     5385.5    0.98
420      20  24   73.59   5.475   8.158  54.535   1.879   134148.2   24.43
422      24  24   82.01   4.991   7.797  51.151   1.569    98513.1   17.94
511+333  27  32   88.20   4.678   7.573  11.582   1.439     6177.8    1.13
440      32  12   98.51   4.233   7.257  45.957   1.364    34566.4    6.29
KCl: hkl, n, m, 2theta/deg, f(cation), f(Cl-), |F| (electrons), LP, m|F|^2 LP, I/percent
111       3   8   23.80  15.661  14.223   5.752  22.080     5843.9    0.46
200       4   6   27.55  15.025  13.411 113.743  16.220  1259051.5  100.00
220       8  12   39.35  13.003  11.241  96.976   7.484   844554.5   67.08
311      11  24   46.51  11.894  10.257   6.548   5.144     5293.0    0.42
222      12   8   48.71  11.582  10.002  86.336   4.632   276237.3   21.94
400      16   6   56.87  10.555   9.213  79.072   3.256   122162.4    9.70
331      19  24   62.52   9.962   8.790   4.691   2.635     1391.6    0.11
420      20  24   64.34   9.791   8.670  73.844   2.475   323879.4   25.72
422      24  24   71.35   9.210   8.269  69.915   1.995   234001.2   18.59
511+333  27  32   76.43   8.860   8.028   3.331   1.755      622.8    0.05
440      32  12   84.67   8.395   7.697  64.369   1.504    74792.2    5.94
I(111)/I(200) NaCl: 8.45 percent
I(111)/I(200) KCl: 0.464 percent
same, KCl, smaller basis: 0.463 percent
same, Na+ in KCl-sized cell: 9.29 percent
visibility threshold: 2.0 percent of strongest line
KCl strongest odd line: 0.464 percent
KCl weakest even line: 5.94 percent
KCl visible sin^2(theta) ratios: 1.000 2.000 3.000 4.000 5.000 6.000 8.000
bcc sin^2(theta) ratios: 1 2 3 4 5 6 7 8
apparent simple cubic constant of KCl: 3.150 A = 5.953 bohr
Debye sum against intensity formula, largest error: 9.9e-05
Debye sum, equal scatterers, I(111)/I(200): 1.4e-10
ALL CHECKS PASSED
```
